**Coulson's orthogonality relation and the s fractions of bond hybrids in H₂O and H₂Te**

Two equivalent orthonormal sp hybrids at angle θ satisfy 1 + λ² cos θ = 0, where λ is the ratio of p to s amplitude, and each has s fraction f = cos θ/(cos θ − 1). The program finds λ as the root of an overlap computed by three-dimensional quadrature, and asserts that λ, f and the hybrid directions agree with the formulas. It also asserts the lone-pair fractions and angles, the slope df/dθ, and the inverse inertia G of the bending motion. For bond angles of 104.5° and 90.3° the output gives f = 0.200 and 0.0052. Hybrids taken from Hartree–Fock density matrices have s fractions of 0.289 and 0.128, with angles between them of 113.9° and 98.4°. The program asserts that these hybrids obey the relation at their own angle, as orthonormal hybrids with equal s fractions must, and that the projection method gives f = 1/4 for methane. The difference from the simple values is not a measure of bond bending, because it depends strongly on how the density matrix is divided among orbitals. Exactly straight water hybrids with f = 0.200 at 104.5°, analysed with the same symmetric orthogonalization, give f of about 0.29 to 0.31 and angles of 114° to 116°.

## Verification by program

```python
# Result under test: two equivalent orthonormal sp hybrids at angle theta obey
#   1 + lam^2 cos(theta) = 0,  s fraction f = cos(theta)/(cos(theta) - 1).
# lam: ratio of p to s amplitude in a hybrid; theta: angle between hybrids.
# The straight-bond assumption sets theta equal to the bond angle.
# Hybrids from Hartree-Fock density matrices of H2O and H2Te are also given;
# their s fractions and angles depend on the choice of orbital partition.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.stats import norm
from pyscf import gto, scf
from pyscf.data.elements import MASSES


def s_fraction(theta):
    return np.cos(theta) / (np.cos(theta) - 1)


def slope(theta):
    return np.sin(theta) / (1 - np.cos(theta))**2


def bond_directions(theta):
    return np.array([[np.sin(theta/2), 0, np.cos(theta/2)],
                     [-np.sin(theta/2), 0, np.cos(theta/2)]])


def angle_between(a, b):
    c = a @ b / np.linalg.norm(a) / np.linalg.norm(b)
    return np.arccos(np.clip(c, -1, 1))


# Quadrature with hydrogenic 2s and 2p functions (Z = 1, atomic units).
# The factor exp(-r) of every product is carried by the Laguerre weights.
r1, wr = np.polynomial.laguerre.laggauss(12)
u1, wu = np.polynomial.legendre.leggauss(12)
phi1 = 2*np.pi*np.arange(16)/16
R, U, PHI = np.meshgrid(r1, u1, phi1, indexing="ij")
weight = wr[:, None, None]*wu[None, :, None]*(2*np.pi/16)*R**2
sin_polar = np.sqrt(1 - U**2)
unit = np.array([sin_polar*np.cos(PHI), sin_polar*np.sin(PHI), U])
s_orb = (R/2 - 1)/np.sqrt(2)/np.sqrt(4*np.pi)   # outer lobe positive
p_orb = R/(2*np.sqrt(6))*np.sqrt(3/(4*np.pi))*unit


def inner(a, b):
    return np.sum(weight*a*b)


def hybrid(lam, direction):
    p_dir = np.tensordot(direction, p_orb, axes=1)
    return (s_orb + lam*p_dir)/np.sqrt(1 + lam**2)


def overlap(lam, theta):
    n1, n2 = bond_directions(theta)
    return inner(hybrid(lam, n1), hybrid(lam, n2))


assert abs(inner(s_orb, s_orb) - 1) < 1e-10
for i in range(3):
    assert abs(inner(s_orb, p_orb[i])) < 1e-10
    assert abs(inner(p_orb[i], p_orb[i]) - 1) < 1e-10

# Below 90 degrees no real mixing makes equivalent hybrids orthogonal.
assert min(overlap(x, np.radians(85)) for x in np.logspace(-2, 3, 60)) > 0


# Free-atom valence orbitals for the population analysis.
BASIS = "def2-svp"


def ecp_for(symbol):
    return {"Te": "def2-svp"} if symbol == "Te" else {}


def central_orbitals(symbol, p_electrons):
    """Columns ns, npx, npy, npz of the spherically averaged atom."""
    atom = gto.M(atom=symbol + " 0 0 0", basis=BASIS,
                 ecp=ecp_for(symbol), spin=0, verbose=0)
    closed = (atom.nelectron - p_electrons)//2
    mf = scf.hf.RHF(atom)

    def averaged_occupation(mo_energy=None, mo_coeff=None):
        occ = np.zeros(len(mo_energy))
        occ[:closed] = 2
        occ[closed:closed + 3] = p_electrons/3
        return occ

    mf.get_occ = averaged_occupation
    mf.kernel()
    assert mf.converged
    assert np.ptp(mf.mo_energy[closed:closed + 3]) < 1e-5
    p_rows = [i for i, label in enumerate(atom.ao_labels(fmt=None))
              if label[2].endswith("p")]
    p_set = mf.mo_coeff[:, closed:closed + 3]
    blocks = p_set[p_rows].reshape(-1, 3, 3)
    block = max(blocks, key=np.linalg.norm)
    # undo the arbitrary rotation among the three degenerate p orbitals
    p_set = p_set @ np.linalg.inv(block)*abs(np.linalg.det(block))**(1/3)
    return np.column_stack([mf.mo_coeff[:, closed - 1], p_set])


def hydrogen_orbital():
    atom = gto.M(atom="H 0 0 0", basis=BASIS, spin=1, verbose=0)
    h_core = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
    return eigh(h_core, atom.intor("int1e_ovlp"))[1][:, 0]


def hartree_fock_hybrids(symbol, p_electrons, directions, length):
    """Orthonormal bond hybrids (rows) in the basis s, px, py, pz."""
    atoms = [(symbol, (0., 0., 0.))]
    atoms += [("H", tuple(length*d)) for d in directions]
    mol = gto.M(atom=atoms, basis=BASIS, ecp=ecp_for(symbol),
                unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    centre, hyd = central_orbitals(symbol, p_electrons), hydrogen_orbital()
    n_h = len(directions)
    valence = np.zeros((mol.nao, 4 + n_h))
    valence[:len(centre), :4] = centre
    for k in range(n_h):
        start = len(centre) + k*len(hyd)
        valence[start:start + len(hyd), 4 + k] = hyd
    S = mol.intor("int1e_ovlp")
    val, vec = np.linalg.eigh(valence.T @ S @ valence)
    ortho = valence @ (vec/np.sqrt(val)) @ vec.T
    density = ortho.T @ S @ mf.make_rdm1() @ S @ ortho
    bond = density[:4, 4:]
    left, _, right = np.linalg.svd(bond, full_matrices=False)
    return (left @ right).T, mf.e_tot


# Methane: symmetry demands f = 1/4 and the tetrahedral angle.
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])/3**0.5
ch4, _ = hartree_fock_hybrids("C", 2, tetra, 1.09)
assert np.allclose(ch4[:, 0]**2, 0.25, atol=1e-4)
assert abs(angle_between(ch4[0, 1:], ch4[1, 1:]) - np.arccos(-1/3)) < 1e-3


def bend_g(theta, length, m_centre, m_h):
    """Inverse inertia of the bend, from numerical angle gradients."""
    xyz = np.vstack([np.zeros(3), length*bond_directions(theta)])
    masses, total, step = [m_centre, m_h, m_h], 0.0, 1e-5
    for a in range(3):
        for k in range(3):
            plus, minus = xyz.copy(), xyz.copy()
            plus[a, k] += step
            minus[a, k] -= step
            diff = (angle_between(plus[1] - plus[0], plus[2] - plus[0])
                    - angle_between(minus[1] - minus[0], minus[2] - minus[0]))
            total += (diff/(2*step))**2/masses[a]
    return total


print("Limits of the s fraction (dimensionless):")
for deg in (90.0, np.degrees(np.arccos(-1/3)), 120.0, 180.0):
    print(f"  angle {deg:.2f} deg: f = {abs(s_fraction(np.radians(deg))):.4f}")

# name, centre, atomic number, angle (deg), length (Angstrom), bend (1/cm)
cases = [("H2O", "O", 8, 104.5, 0.96, 1600.0),
         ("H2Te", "Te", 52, 90.3, 1.66, 860.0)]
fractions = {}
for name, symbol, Z, degrees, length, wavenumber in cases:
    theta = np.radians(degrees)
    directions = bond_directions(theta)
    f = s_fraction(theta)
    fractions[name] = f

    # mixing, s fraction and direction from quadrature
    lam = brentq(overlap, 0.1, 100, args=(theta,), xtol=1e-12)
    assert abs(lam**2*np.cos(theta) + 1) < 1e-7
    pair = [hybrid(lam, d) for d in directions]
    assert abs(inner(s_orb, pair[0])**2 - f) < 1e-8
    centroids = [np.array([inner(h, R*unit[k]*h) for k in range(3)])
                 for h in pair]
    for centroid, direction in zip(centroids, directions):
        assert angle_between(centroid, direction) < 1e-6

    # lone pairs from the orthogonal complement of the bond hybrids
    H = np.column_stack([np.ones(2), lam*directions])/np.sqrt(1 + lam**2)
    Q = np.eye(4) - H.T @ H
    in_plane = Q[:, 0]/np.sqrt(Q[0, 0])
    out_plane = np.array([0., 0., 1., 0.])
    assert np.allclose(Q @ out_plane, out_plane)
    lone = [(in_plane + sign*out_plane)/np.sqrt(2) for sign in (1, -1)]
    f_lone = 0.5 - f
    lone_angle = np.arccos(-f_lone/(1 - f_lone))
    assert abs(lone[0][0]**2 - f_lone) < 1e-7
    assert abs(angle_between(lone[0][1:], lone[1][1:]) - lone_angle) < 1e-6

    # sensitivity to the angle
    d = 1e-5
    numeric = (s_fraction(theta + d) - s_fraction(theta - d))/(2*d)
    assert abs(numeric - slope(theta)) < 1e-7

    # zero-point spread of the bond angle, harmonic estimate
    m_c, m_h = MASSES[Z], MASSES[1]
    G = bend_g(theta, length, m_c, m_h)
    G_formula = (2/m_h + 2*(1 - np.cos(theta))/m_c)/length**2
    assert abs(G/G_formula - 1) < 1e-6
    G_si = G_formula/(const.atomic_mass*const.angstrom**2)
    omega = 2*np.pi*const.c*100*wavenumber
    sigma = np.degrees(np.sqrt(const.hbar*G_si/(2*omega)))
    below = norm.cdf((90 - degrees)/sigma)

    # bond hybrids from the Hartree-Fock density matrix
    hf, energy = hartree_fock_hybrids(symbol, 4, directions, length)
    hf_angle = angle_between(hf[0, 1:], hf[1, 1:])
    assert abs(hf[0, 0]**2 - hf[1, 0]**2) < 1e-5
    assert abs(s_fraction(hf_angle) - hf[0, 0]**2) < 1e-5
    tilt = angle_between(hf[0, 1:], directions[0])
    tilt = min(tilt, np.pi - tilt)      # overall sign of p is arbitrary
    assert abs(tilt - abs(hf_angle - theta)/2) < 1e-4

    print(f"{name}: bond angle = {degrees:.1f} deg")
    print(f"  cos(theta) = {np.cos(theta):.6f}")
    print(f"  lam^2 = {lam**2:.3f}, lam = {lam:.3f}")
    print(f"  s fraction f = {f:.5f}, p fraction = {1 - f:.5f}")
    print(f"  s share of both bond hybrids = {2*f:.4f}")
    print(f"  s share of both lone pairs = {1 - 2*f:.4f}")
    print(f"  s fraction per equivalent lone pair = {f_lone:.4f}")
    print(f"  angle between lone pairs = {np.degrees(lone_angle):.1f} deg")
    print(f"  df/dtheta = {slope(theta)*np.pi/180:.5f} per deg")
    print(f"  relative change of f for 0.1 deg = "
          f"{100*slope(theta)*np.radians(0.1)/f:.1f} %")
    print(f"  rough bond length = {length:.2f} Angstrom")
    print(f"  rough bending wavenumber = {wavenumber:.0f} cm^-1")
    print(f"  zero-point rms angle spread = {sigma:.1f} deg")
    print(f"  harmonic probability of angle < 90 deg = {below:.2f}")
    print(f"  Hartree-Fock energy = {energy:.4f} hartree")
    print(f"  Hartree-Fock hybrid s fraction = {hf[0, 0]**2:.3f}")
    print(f"  Hartree-Fock interhybrid angle = {np.degrees(hf_angle):.1f} deg")
    print(f"  tilt of each hybrid from its bond = {np.degrees(tilt):.1f} deg")

assert abs(fractions["H2O"] - 0.20) < 0.005
assert abs(fractions["H2Te"] - 0.005) < 0.0005
ratio = fractions["H2O"]/fractions["H2Te"]
print(f"Ratio of model s fractions, H2O to H2Te = {ratio:.1f}")
print("PASS")
```

Printed output:

```
Limits of the s fraction (dimensionless):
  angle 90.00 deg: f = 0.0000
  angle 109.47 deg: f = 0.2500
  angle 120.00 deg: f = 0.3333
  angle 180.00 deg: f = 0.5000
H2O: bond angle = 104.5 deg
  cos(theta) = -0.250380
  lam^2 = 3.994, lam = 1.998
  s fraction f = 0.20024, p fraction = 0.79976
  s share of both bond hybrids = 0.4005
  s share of both lone pairs = 0.5995
  s fraction per equivalent lone pair = 0.2998
  angle between lone pairs = 115.3 deg
  df/dtheta = 0.01081 per deg
  relative change of f for 0.1 deg = 0.5 %
  rough bond length = 0.96 Angstrom
  rough bending wavenumber = 1600 cm^-1
  zero-point rms angle spread = 9.0 deg
  harmonic probability of angle < 90 deg = 0.05
  Hartree-Fock energy = -75.9609 hartree
  Hartree-Fock hybrid s fraction = 0.289
  Hartree-Fock interhybrid angle = 113.9 deg
  tilt of each hybrid from its bond = 4.7 deg
H2Te: bond angle = 90.3 deg
  cos(theta) = -0.005236
  lam^2 = 190.987, lam = 13.820
  s fraction f = 0.00521, p fraction = 0.99479
  s share of both bond hybrids = 0.0104
  s share of both lone pairs = 0.9896
  s fraction per equivalent lone pair = 0.4948
  angle between lone pairs = 168.3 deg
  df/dtheta = 0.01727 per deg
  relative change of f for 0.1 deg = 33.2 %
  rough bond length = 1.66 Angstrom
  rough bending wavenumber = 860 cm^-1
  zero-point rms angle spread = 6.8 deg
  harmonic probability of angle < 90 deg = 0.48
  Hartree-Fock energy = -268.1402 hartree
  Hartree-Fock hybrid s fraction = 0.128
  Hartree-Fock interhybrid angle = 98.4 deg
  tilt of each hybrid from its bond = 4.1 deg
Ratio of model s fractions, H2O to H2Te = 38.4
PASS
```
